**Electron energy distribution with constant mean free path and an absorbing threshold**

The program tests F = (9/4) ε₁^(-3/2) ln(ε₁/ε) and the mean energy 9ε₁/25, where F is the isotropic part of the distribution, ε the electron energy and ε₁ the threshold at which electrons are absorbed and returned at zero energy. The small parameter is g = eEλ/ε₁, with field E and mean free path λ. A Monte Carlo simulation that does not use the two-term expansion is run at g and 2g and extrapolated linearly to g = 0. The program asserts that the extrapolated mean energy, drift speed, absorption frequency and cumulative probabilities agree with the formulas within stated tolerances. A finite-volume solution of the energy equation separately tests the logarithmic shape, the 9/25 limit and the recoil power formula. For the neon example the ideal-wall mean energy is 5.98 eV, and the extrapolated simulation gives a ratio to threshold of 0.363 against 0.36. With an assumed finite inelastic cross section, recoil and gas temperature, the mean rises to about 8.5 eV, so the ideal wall is a poor approximation for this case. The printed drift speed, absorption frequency, power, collisions per cycle, recoil share and diffusion length are leading-order values in g for the ideal wall, not estimates for the finite cross section.

## Numerical verification

```python
"""Electron energy distribution with constant mean free path.
Result under test: F = (9/4) e1^(-3/2) ln(e1/e), mean energy = 9 e1/25,
for field heating, instant absorption at e1 and return at zero energy.
F is the isotropic distribution, normalized by integral sqrt(e) F de = 1.
e: electron energy; e1: threshold; step_energy = charge*field*mean free path.
The ratio g = step_energy/e1 must be small. Energies are in eV.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import gammaincc

# Inputs: rough typical values for a neon discharge column
threshold = 16.6                 # eV
sigma_elastic = 2.0e-20          # m2
pressure_torr = 3.0
gas_temperature = 300.0          # K
field = 1000.0                   # V/m
electron_density = 1.0e16        # m^-3
inelastic_slope = 5.0e-23        # m2/eV above threshold
neon_mass = 20.18 * sc.atomic_mass

gas_density = pressure_torr * sc.torr / (sc.k * gas_temperature)
mean_free_path = 1.0 / (gas_density * sigma_elastic)
step_energy = field * mean_free_path
g = step_energy / threshold
speed_threshold = np.sqrt(2 * threshold * sc.e / sc.m_e)
thermal_energy = sc.k * gas_temperature / sc.e
recoil = 2 * sc.m_e / neon_mass


def distribution(energy):
    return 2.25 * threshold**-1.5 * np.log(threshold / energy)


def moment(power):
    return quad(lambda e: e**power * distribution(e), 0, threshold)[0]


def cumulative(x):
    return x**1.5 * (1 - 1.5 * np.log(x))


norm = moment(0.5)
mean_energy = moment(1.5) / norm
assert abs(norm - 1) < 1e-7
assert abs(mean_energy / threshold - 9 / 25) < 1e-7
for x in (0.25, 0.5):
    direct = quad(lambda e: np.sqrt(e) * distribution(e), 0, x * threshold)[0]
    assert abs(direct - cumulative(x)) < 1e-7


def simulate(ratio, seed, particles=6000):
    """Exact free flights and isotropic collisions in a uniform field.

    Units: threshold speed and mean free path. Candidate collisions occur at
    unit rate and are accepted with probability equal to the speed.
    Sampling just before candidates gives time averages.
    """
    rng = np.random.default_rng(seed)
    vz = np.zeros(particles)
    perpendicular_sq = np.zeros(particles)
    burn = int(1.5 / ratio**2)
    steps = burn + int(6.0 / ratio**2)
    sums = np.zeros(5)
    absorbed = 0
    for step in range(steps):
        vz = vz + 0.5 * ratio * rng.standard_exponential(particles)
        energy = vz * vz + perpendicular_sq
        hit = energy >= 1.0
        keep = ~hit
        if step >= burn:
            sums += [np.count_nonzero(keep), np.dot(energy, keep),
                     np.dot(vz, keep), np.count_nonzero(energy < 0.25),
                     np.count_nonzero(energy < 0.5)]
            absorbed += np.count_nonzero(hit)
        speed = np.sqrt(energy)
        collide = rng.random(particles) < speed
        cosine = 2 * rng.random(particles) - 1
        vz = np.where(collide, speed * cosine, vz)
        perpendicular_sq = np.where(collide, energy * (1 - cosine**2),
                                    perpendicular_sq)
        vz[hit] = 0.0
        perpendicular_sq[hit] = 0.0
    count = sums[0]
    return np.array([sums[1] / count, sums[2] / count / ratio,
                     absorbed / count / ratio**2,
                     sums[3] / count, sums[4] / count])


sim_one = simulate(g, 11)
sim_two = simulate(2 * g, 12)
sim_limit = 2 * sim_one - sim_two
# Tolerances cover sampling noise and terms beyond linear order in g.
assert abs(sim_limit[0] - 9 / 25) < 0.01
assert abs(sim_limit[1] - 0.75) < 0.03
assert abs(sim_limit[2] - 0.75) < 0.03
assert abs(sim_limit[3] - cumulative(0.25)) < 0.015
assert abs(sim_limit[4] - cumulative(0.5)) < 0.015


def solve_energy_equation(slope, recoil_factor, cells=200):
    """Conservative energy equation with return at energy minus threshold.

    slope is the inelastic/elastic cross-section ratio per eV above threshold.
    """
    h = threshold / cells
    total = 4 * cells
    energy = (np.arange(total) + 0.5) * h
    matrix = np.zeros((total, total))
    for right in range(1, total):
        left = right - 1
        face = right * h
        diffusion = (step_energy**2 * face / 3
                     + recoil_factor * thermal_energy * face**2) / h
        drift = recoil_factor * face**2 / 2
        from_left, from_right = diffusion - drift, -diffusion - drift
        matrix[left, left] += from_left
        matrix[left, right] += from_right
        matrix[right, left] -= from_left
        matrix[right, right] -= from_right
    for i in range(cells, total):
        loss = h * slope * (energy[i] - threshold) * energy[i]
        matrix[i, i] += loss
        matrix[i - cells, i] -= loss
    # One balance row is redundant because particle number is conserved.
    matrix[0] = h * np.sqrt(energy)
    rhs = np.zeros(total)
    rhs[0] = 1.0
    values = np.linalg.solve(matrix, rhs)
    average = h * np.sum(energy**1.5 * values)
    above = h * np.sum((np.sqrt(energy) * values)[cells:])
    return energy, values, average, above


slope_ratio = inelastic_slope / sigma_elastic
black_slope = 1e6 * slope_ratio
grid, black_F, black_mean, _ = solve_energy_equation(black_slope, 0.0)
middle = (grid > 1) & (grid < 12)
shape_error = np.max(np.abs(black_F[middle] / distribution(grid[middle]) - 1))
assert abs(black_mean / threshold - 9 / 25) < 0.004
assert shape_error < 0.02
recoil_fraction = recoil * threshold**2 / (3 * step_energy**2)
recoil_direct = (recoil * np.sum(grid**2 * black_F)
                 / (step_energy**2 / 3 * np.sum(black_F)))
assert abs(recoil_direct / recoil_fraction - 1) < 0.03

recoil_mean = solve_energy_equation(black_slope, recoil)[2]
leaky_mean = solve_energy_equation(slope_ratio, 0.0)[2]
_, _, full_mean, full_above = solve_energy_equation(slope_ratio, recoil)
coarse_mean = solve_energy_equation(slope_ratio, recoil, cells=100)[2]
assert abs(coarse_mean / full_mean - 1) < 0.01

drift_speed = 0.75 * g * speed_threshold
absorption_rate = 0.75 * g**2 * speed_threshold / mean_free_path
power_field = field * drift_speed       # eV/s
power_absorbed = absorption_rate * threshold
assert abs(power_field / power_absorbed - 1) < 1e-10
mean_speed = np.sqrt(2 * sc.e / sc.m_e) * moment(1.0)
collisions_per_cycle = mean_speed / mean_free_path / absorption_rate
drift_distance = drift_speed / absorption_rate
diffusion_length = np.sqrt(mean_free_path * mean_speed / 3 / absorption_rate)
effective_temperature = 2 * mean_energy / 3
maxwell_above = gammaincc(1.5, threshold / effective_temperature)
anisotropy = step_energy / (mean_energy * np.log(threshold / mean_energy))

debye = np.sqrt(sc.epsilon_0 * effective_temperature
                / (electron_density * sc.e))
coulomb_log = np.log(12 * np.pi * electron_density * debye**3)
speed_at_mean = np.sqrt(2 * mean_energy * sc.e / sc.m_e)
electron_electron_rate = (electron_density * sc.e**4 * coulomb_log
                          / (4 * np.pi * sc.epsilon_0**2 * sc.m_e**2
                             * speed_at_mean**3))

print(f"threshold: {threshold:.1f} eV")
print(f"elastic cross section: {sigma_elastic:.2e} m2")
print(f"pressure: {pressure_torr:.1f} Torr")
print(f"gas temperature: {gas_temperature:.0f} K")
print(f"field: {field / 100:.1f} V/cm")
print(f"gas density: {gas_density:.3e} m^-3")
print(f"reduced field: {field / gas_density * 1e21:.2f} Td")
print(f"mean free path: {mean_free_path * 1e3:.4f} mm")
print(f"field energy per mean free path: {step_energy:.4f} eV")
print(f"ratio g to threshold: {g:.5f}")
for sample_energy in (1.0, 3.0, 6.0, 12.0):
    print(f"F at {sample_energy:.0f} eV: "
          f"{distribution(sample_energy):.5f} eV^-3/2")
print(f"norm by quadrature: {norm:.7f}")
print(f"mean energy, ideal wall: {mean_energy:.4f} eV")
print(f"mean energy / threshold: {mean_energy / threshold:.6f}")
print(f"probability below threshold/4: {cumulative(0.25):.4f}")
print(f"probability below threshold/2: {cumulative(0.5):.4f}")
print(f"threshold speed: {speed_threshold:.4e} m/s")
print(f"mean speed: {mean_speed:.4e} m/s")
print(f"drift speed: {drift_speed:.4e} m/s")
print(f"absorption frequency: {absorption_rate:.4e} s^-1")
print(f"power per electron: {power_field:.4e} eV/s")
print(f"elastic collisions per cycle: {collisions_per_cycle:.1f}")
print(f"equal-mean Maxwell temperature: {effective_temperature:.4f} eV")
print(f"Maxwell fraction above threshold: {maxwell_above:.5f}")
print(f"simulation mean/threshold at g: {sim_one[0]:.5f}")
print(f"simulation mean/threshold at 2g: {sim_two[0]:.5f}")
print(f"simulation mean/threshold, g to 0: {sim_limit[0]:.5f}")
print(f"simulation drift coefficient, g to 0: {sim_limit[1]:.4f}")
print(f"simulation rate coefficient, g to 0: {sim_limit[2]:.4f}")
print(f"simulation below threshold/4, g to 0: {sim_limit[3]:.4f}")
print(f"simulation below threshold/2, g to 0: {sim_limit[4]:.4f}")
print(f"grid mean/threshold, near-ideal wall: {black_mean / threshold:.5f}")
print(f"largest grid shape error, 1-12 eV: {100 * shape_error:.2f} %")
print(f"anisotropy f1/F at mean energy: {anisotropy:.4f}")
print(f"mean shift at g, with noise: {100 * (sim_one[0] / 0.36 - 1):.2f} %")
print(f"recoil/heating power: {100 * recoil_fraction:.2f} %")
print(f"mean with recoil and gas temperature: {recoil_mean:.3f} eV")
print(f"assumed inelastic slope: {inelastic_slope:.2e} m2/eV")
print(f"mean with finite absorption only: {leaky_mean:.3f} eV")
print(f"mean with absorption, recoil, gas heat: {full_mean:.3f} eV")
print(f"change from ideal mean: {100 * (full_mean / mean_energy - 1):.1f} %")
print(f"fraction above threshold, full grid: {full_above:.4f}")
print(f"gas thermal energy kT: {thermal_energy:.5f} eV")
print(f"assumed electron density: {electron_density:.2e} m^-3")
print(f"Coulomb logarithm: {coulomb_log:.2f}")
print(f"electron-electron frequency: {electron_electron_rate:.3e} s^-1")
print(f"electron-electron/absorption frequency: "
      f"{electron_electron_rate / absorption_rate:.4f}")
print(f"drift distance per cycle: {drift_distance * 1e3:.2f} mm")
print(f"transverse diffusion length per cycle: {diffusion_length * 1e3:.2f} mm")
print("tests ok")
```

Output:

```
threshold: 16.6 eV
elastic cross section: 2.00e-20 m2
pressure: 3.0 Torr
gas temperature: 300 K
field: 10.0 V/cm
gas density: 9.656e+22 m^-3
reduced field: 10.36 Td
mean free path: 0.5178 mm
field energy per mean free path: 0.5178 eV
ratio g to threshold: 0.03119
F at 1 eV: 0.09346 eV^-3/2
F at 3 eV: 0.05691 eV^-3/2
F at 6 eV: 0.03385 eV^-3/2
F at 12 eV: 0.01080 eV^-3/2
norm by quadrature: 1.0000000
mean energy, ideal wall: 5.9760 eV
mean energy / threshold: 0.360000
probability below threshold/4: 0.3849
probability below threshold/2: 0.7212
threshold speed: 2.4165e+06 m/s
mean speed: 1.3593e+06 m/s
drift speed: 5.6531e+04 m/s
absorption frequency: 3.4055e+06 s^-1
power per electron: 5.6531e+07 eV/s
elastic collisions per cycle: 770.9
equal-mean Maxwell temperature: 3.9840 eV
Maxwell fraction above threshold: 0.03960
simulation mean/threshold at g: 0.36773
simulation mean/threshold at 2g: 0.37253
simulation mean/threshold, g to 0: 0.36293
simulation drift coefficient, g to 0: 0.7475
simulation rate coefficient, g to 0: 0.7567
simulation below threshold/4, g to 0: 0.3814
simulation below threshold/2, g to 0: 0.7175
grid mean/threshold, near-ideal wall: 0.36107
largest grid shape error, 1-12 eV: 0.47 %
anisotropy f1/F at mean energy: 0.0848
mean shift at g, with noise: 2.15 %
recoil/heating power: 1.86 %
mean with recoil and gas temperature: 5.994 eV
assumed inelastic slope: 5.00e-23 m2/eV
mean with finite absorption only: 8.570 eV
mean with absorption, recoil, gas heat: 8.530 eV
change from ideal mean: 42.7 %
fraction above threshold, full grid: 0.0762
gas thermal energy kT: 0.02585 eV
assumed electron density: 1.00e+16 m^-3
Coulomb logarithm: 14.02
electron-electron frequency: 3.709e+04 s^-1
electron-electron/absorption frequency: 0.0109
drift distance per cycle: 16.60 mm
transverse diffusion length per cycle: 8.30 mm
tests ok
```
